# Potential Steps and Band Offsets from Two Period-Matched Averages: test program

```python
"""
Result under test: let U(z) be the plane-averaged electron potential energy of
a junction, with period a_L deep on the left and a_R deep on the right.
Convolution with two unit-area boxes of widths a_L and a_R gives a constant on
each side, equal to the cell mean of that bulk.  The difference of the two
constants is the potential step, and
  valence offset = (E_v - mean U)_right - (E_v - mean U)_left + step.
Convention: U = -e*phi, U'' = e*rho/eps0, offsets are right minus left.
Units: nm, eV, charge in units of e.  Left: SiC-like, right: SiO2-like model.
All material parameters are rough or chosen, none is a measured result.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import erf

K = const.e / const.epsilon_0 * 1e9                       # e/eps0 in V nm
KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18    # hbar^2/2m, eV nm^2
HARTREE = const.physical_constants["Hartree energy in eV"][0]

# ---------------- model parameters ----------------
h = 0.001                              # grid step, nm
a_L, a_R = 0.50, 0.18                  # periods of the planar averages, nm
n_L, n_R = round(a_L / h), round(a_R / h)
area_sic = np.sqrt(3) / 2 * 0.31**2    # in-plane area per atom of a plane
area_ox = 0.72**2                      # holds 2 Si and 4 O per layer
core = 0.02                            # Gaussian width of positive cores
sigma, separation = 0.5, 0.16          # transferred charge e/nm^2, distance nm
edge_L, edge_R = 15.7, 1.3             # chosen E_v minus cell mean, eV
gap_L, gap_R = 3.3, 9.0                # rough gaps, eV


def sic_layers(first, last):
    """(position, valence charge per area, electron cloud width) of planes"""
    out = []
    for k in range(first, last):
        si_width = 0.101 if k % 2 == 0 else 0.099   # two kinds of bilayer
        out.append((-0.10 - 0.25 * k, 4 / area_sic, si_width))
        out.append((-0.16 - 0.25 * k, 4 / area_sic, 0.06))
    return out


def oxide_layers(first, last):
    out = []
    for k in range(first, last):
        out.append((0.06 + a_R * k, 4 * 6 / area_ox, 0.05))
        out.append((0.15 + a_R * k, 2 * 4 / area_ox, 0.10))
    return out


def sheet_energy(x, s):
    """solution of u'' = normalized Gaussian of width s"""
    return (x / 2 * erf(x / (np.sqrt(2) * s))
            + s / np.sqrt(2 * np.pi) * np.exp(-x**2 / (2 * s**2)))


def gauss(x, s):
    return np.exp(-x**2 / (2 * s**2)) / (np.sqrt(2 * np.pi) * s)


def superpose(x, layers, shape):
    total = np.zeros_like(x)
    for position, charge, width in layers:
        total += charge * (shape(x - position, core)
                           - shape(x - position, width))
    return total


def transfer(x, shape):
    return sigma * (shape(x + separation / 2, 0.05)
                    - shape(x - separation / 2, 0.05))


def box(f, n):
    """centred average over n grid steps (n even), trapezoidal weights"""
    weights = np.ones(n + 1)
    weights[[0, -1]] = 0.5
    return np.convolve(f, weights / n, mode="same")


def double_box(f, n1=n_L, n2=n_R):
    return box(box(f, n1), n2)


z = np.arange(-7000, 7001) * h
left = (z > -4) & (z < -2)
right = (z > 2) & (z < 4)
junction = sic_layers(0, 26) + oxide_layers(0, 36)


def junction_energy(x):
    return K * (superpose(x, junction, sheet_energy)
                + transfer(x, sheet_energy))


U = junction_energy(z)
rho = superpose(z, junction, gauss) + transfer(z, gauss)

# ---------------- potential really belongs to the charge density -----------
probe = np.linspace(-1.5, 1.5, 301)
d = 2e-4
second = (junction_energy(probe + d) - 2 * junction_energy(probe)
          + junction_energy(probe - d)) / d**2
source = K * (superpose(probe, junction, gauss) + transfer(probe, gauss))
assert np.max(abs(second - source)) < 1e-3 * np.max(abs(source))

# ---------------- plateaus and step ----------------
smooth = double_box(U)
plateau_L, plateau_R = smooth[left].mean(), smooth[right].mean()
step = plateau_R - plateau_L
assert np.ptp(smooth[left]) < 1e-6 and np.ptp(smooth[right]) < 1e-6


def second_moment_mean(layers, period):
    return K / (2 * period) * sum(q * (core**2 - s**2) for _, q, s in layers)


mean_L = second_moment_mean(sic_layers(0, 2), a_L)
mean_R = second_moment_mean(oxide_layers(0, 1), a_R)
dipole_part = K * sigma * separation
assert abs(step - (mean_R - mean_L + dipole_part)) < 1e-6

smooth_rho = double_box(rho)
inner = abs(z) < 3
assert abs(np.sum(smooth_rho[inner]) * h) < 1e-6
step_from_charge = -K * np.sum(z[inner] * smooth_rho[inner]) * h
assert abs(step_from_charge - step) < 1e-5

# ---------------- what a single box leaves behind ----------------
only_L, only_R = box(U, n_L), box(U, n_R)


def harmonic(f, start, n, m):
    i = int(np.argmin(abs(z - start)))
    cell = slice(i, i + n)
    return np.mean(f[cell] * np.exp(-2j * np.pi * m * z[cell] / (n * h)))


factor_ox = harmonic(only_L, 3, n_R, 1) / harmonic(U, 3, n_R, 1)
factor_sic = harmonic(only_R, -3, n_L, 1) / harmonic(U, -3, n_L, 1)
# discrete boxes differ from continuous ones by about (G h)^2/12
assert abs(factor_ox - np.sinc(a_L / a_R)) < 1e-3
assert abs(factor_sic - np.sinc(a_R / a_L)) < 1e-3
assert np.ptp(only_L[right]) > 0.01 and np.ptp(only_R[left]) > 0.01
assert np.ptp(box(U, 2 * n_R)[right]) < 1e-6      # integer multiple suffices
one_bilayer = double_box(U, n_L // 2, n_R)
assert np.ptp(one_bilayer[left]) > 1e-3

# ---------------- reach of the double box at an abrupt junction ------------
bulk_L = K * superpose(z, sic_layers(-30, 30), sheet_energy)
bulk_R = K * superpose(z, oxide_layers(-40, 40), sheet_energy)
abrupt = double_box(np.where(z < 0, bulk_L, bulk_R))
reach = (a_L + a_R) / 2
outside_L = (z < -reach - 1.5 * h) & (z > -4)
outside_R = (z > reach + 1.5 * h) & (z < 4)
assert np.max(abs(abrupt[outside_L] - mean_L)) < 1e-6
assert np.max(abs(abrupt[outside_R] - mean_R)) < 1e-6
assert np.max(abs(abrupt[(z > -reach) & (z < -0.2)] - mean_L)) > 0.01

# ---------------- line-up rule tested on one-dimensional band edges --------


def edge_plane_waves(cell, period):
    """top of first band, energy zero at the cell mean"""
    n = len(cell)
    v = np.fft.fft(cell - cell.mean()) / n
    m = np.arange(-20, 21)
    ham = v[(m[:, None] - m[None, :]) % n]
    ham = ham + np.diag(KIN * (2 * np.pi / period * (m + 0.5))**2)
    return np.linalg.eigvalsh(ham)[0]


def edge_finite_difference(cell):
    """same edge on the energy scale of the junction, antiperiodic cell"""
    n, t = len(cell), KIN / h**2
    ham = np.diag(cell + 2 * t) - t * (np.eye(n, k=1) + np.eye(n, k=-1))
    ham[0, -1] = ham[-1, 0] = t
    return np.linalg.eigvalsh(ham)[0]


i_L, i_R = int(np.argmin(abs(z + 3.5))), int(np.argmin(abs(z - 3.0)))
rule_offset = (edge_plane_waves(bulk_R[i_R:i_R + n_R], a_R)
               - edge_plane_waves(bulk_L[i_L:i_L + n_L], a_L) + step)
direct_offset = (edge_finite_difference(U[i_R:i_R + n_R])
                 - edge_finite_difference(U[i_L:i_L + n_L]))
# tolerance: second-order finite-difference error of the kinetic energy
assert abs(rule_offset - direct_offset) < 0.01
assert abs(direct_offset - step) > 0.1            # the step is not the offset

valence_offset = edge_R - edge_L + step
conduction_offset = valence_offset + gap_R - gap_L

# ---------------- fields and curvature ----------------
field_ox = 0.3                                    # V/nm, equals 3 MV/cm
eps_sic, eps_ox = 9.7, 3.9                        # rough static permittivities
field_sic = field_ox * eps_ox / eps_sic
tilted = double_box(U - np.where(z < 0, field_sic, field_ox) * z)
line_L = np.polyfit(z[left], tilted[left], 1)
line_R = np.polyfit(z[right], tilted[right], 1)
assert abs(line_R[1] - line_L[1] - step) < 1e-5
assert abs(line_R[0] + field_ox) < 1e-5 and abs(line_L[0] + field_sic) < 1e-5
naive_error = tilted[right].mean() - tilted[left].mean() - step
plane_shift = 0.1
plane_error = (np.polyval(line_R, plane_shift)
               - np.polyval(line_L, plane_shift) - step)
assert abs(plane_error + (field_ox - field_sic) * plane_shift) < 1e-5

middle = len(z) // 2
unit_curvature_shift = double_box(0.5 * z**2)[middle]
assert abs(unit_curvature_shift / ((a_L**2 + a_R**2) / 24) - 1) < 1e-3
doping = 1e16                                     # cm^-3
curvature = K * doping * 1e-21 / eps_sic          # eV/nm^2
curvature_shift = curvature * unit_curvature_shift
bending_3nm = curvature * 3**2 / 2

# ---------------- wrong periods and disordered oxide ----------------
n_L_wrong, n_R_wrong = 510, 184
mismatch = double_box(U, n_L_wrong, n_R_wrong)

rng = np.random.default_rng(7)
displacement, samples = 0.005, 60                 # nm rms of a whole plane
zone = z[(z > 1.5) & (z < 4.5)]
core_zone = (zone > 2) & (zone < 4)
local, averaged = [], []
for _ in range(samples):
    moved = [(p + displacement * rng.standard_normal(), q, s)
             for p, q, s in oxide_layers(0, 36)]
    wander = double_box(K * superpose(zone, moved, sheet_energy))[core_zone]
    local.append(wander - mean_R)
    averaged.append(np.mean(wander) - mean_R)
disorder_local = np.sqrt(np.mean(np.square(local)))
disorder_averaged = np.sqrt(np.mean(np.square(averaged)))
assert disorder_averaged < 0.5 * disorder_local

# ---------------- use of the conduction offset as a barrier ----------------
opt_sic, opt_ox = 6.6, 2.1                        # rough optical permittivities
image = (opt_sic - opt_ox) / (opt_sic + opt_ox) * K / (16 * np.pi * opt_ox)
lowering = 2 * np.sqrt(image * field_ox)
search = minimize_scalar(lambda x: image / x + field_ox * x,
                         bounds=(0.01, 10), method="bounded")
assert abs(search.fun - lowering) < 1e-6
mass = 0.42                                       # rough oxide tunnelling mass
exit_point = conduction_offset / field_ox
exponent = 4 * np.sqrt(mass / KIN) * conduction_offset**1.5 / (3 * field_ox)
wkb = 2 * quad(lambda x: np.sqrt(
    mass / KIN * max(conduction_offset - field_ox * x, 0)), 0, exit_point)[0]
assert abs(wkb / exponent - 1) < 1e-5
temperature, gap_slope = 450, 3e-4                # K, rough eV/K
gap_shrink = gap_slope * (temperature - 300)

# ---------------- printed numbers ----------------
print(f"SiC planar period a_L: {a_L:.2f} nm")
print(f"oxide planar period a_R: {a_R:.2f} nm")
print(f"reach (a_L+a_R)/2: {reach:.2f} nm")
print(f"e/eps0: {K:.4f} V nm")
print(f"transferred charge: {sigma:.2f} e/nm2 over {separation:.2f} nm")
print(f"raw ripple SiC, peak to peak: {np.ptp(U[left]):.2f} eV")
print(f"raw ripple oxide, peak to peak: {np.ptp(U[right]):.2f} eV")
print(f"oxide ripple after a_L box only: {np.ptp(only_L[right]):.3f} eV")
print(f"SiC ripple after a_R box only: {np.ptp(only_R[left]):.3f} eV")
print(f"oxide first-harmonic factor, a_L box: {factor_ox.real:.4f}")
print(f"SiC first-harmonic factor, a_R box: {factor_sic.real:.4f}")
print(f"SiC ripple after both boxes: {np.ptp(smooth[left]):.1e} eV")
print(f"oxide ripple after both boxes: {np.ptp(smooth[right]):.1e} eV")
print(f"SiC ripple, 0.25 nm taken as period: {np.ptp(one_bilayer[left]):.3f} eV")
print(f"SiC cell mean from second moment: {mean_L:.3f} eV")
print(f"oxide cell mean from second moment: {mean_R:.3f} eV")
print(f"charge-transfer part of step: {dipole_part:.3f} eV")
print(f"SiC plateau: {plateau_L:.3f} eV")
print(f"oxide plateau: {plateau_R:.3f} eV")
print(f"potential step: {step:.3f} eV")
print(f"potential step: {step / HARTREE:.4f} hartree")
print(f"step from filtered charge dipole: {step_from_charge:.3f} eV")
print(f"1D band-edge offset, line-up rule: {rule_offset:.3f} eV")
print(f"1D band-edge offset, direct: {direct_offset:.3f} eV")
print(f"chosen E_v minus mean, SiC: {edge_L:.1f} eV")
print(f"chosen E_v minus mean, oxide: {edge_R:.1f} eV")
print(f"rough gaps, SiC and oxide: {gap_L:.1f} and {gap_R:.1f} eV")
print(f"valence offset: {valence_offset:.2f} eV")
print(f"conduction offset: {conduction_offset:.2f} eV")
print(f"oxide field: {field_ox * 10:.1f} MV/cm (rough breakdown 10)")
print(f"SiC field: {field_sic * 10:.2f} MV/cm")
print(f"step error, zone means at +-3 nm: {naive_error:.2f} eV")
print(f"step change, plane moved 0.1 nm: {plane_error:.3f} eV")
print(f"SiC doping: {doping:.0e} cm-3")
print(f"curvature shift by boxes: {curvature_shift:.1e} eV")
print(f"doping band bending over 3 nm: {bending_3nm:.1e} eV")
print(f"wrong boxes: {n_L_wrong * h:.3f} and {n_R_wrong * h:.3f} nm")
print(f"SiC ripple, wrong boxes: {np.ptp(mismatch[left]):.3f} eV")
print(f"oxide ripple, wrong boxes: {np.ptp(mismatch[right]):.3f} eV")
print(f"oxide plane displacement, rms: {displacement:.3f} nm")
print(f"disorder, local plateau rms: {disorder_local:.3f} eV")
print(f"disorder, 2 nm mean rms: {disorder_averaged:.3f} eV")
print(f"image-force lowering: {lowering:.2f} eV at {search.x:.2f} nm")
print(f"tunnelling distance at this field: {exit_point:.1f} nm")
print(f"WKB tunnelling exponent: {wkb:.1f}")
print(f"SiC gap shrinkage, 300 to {temperature} K: {gap_shrink:.3f} eV")
print("checks complete")
```

Running it gives:

```
SiC planar period a_L: 0.50 nm
oxide planar period a_R: 0.18 nm
reach (a_L+a_R)/2: 0.34 nm
e/eps0: 18.0951 V nm
transferred charge: 0.50 e/nm2 over 0.16 nm
raw ripple SiC, peak to peak: 22.50 eV
raw ripple oxide, peak to peak: 4.99 eV
oxide ripple after a_L box only: 0.350 eV
SiC ripple after a_R box only: 8.046 eV
oxide first-harmonic factor, a_L box: 0.0737
SiC first-harmonic factor, a_R box: 0.8000
SiC ripple after both boxes: 2.1e-14 eV
oxide ripple after both boxes: 2.0e-14 eV
SiC ripple, 0.25 nm taken as period: 0.322 eV
SiC cell mean from second moment: -22.266 eV
oxide cell mean from second moment: -12.333 eV
charge-transfer part of step: 1.448 eV
SiC plateau: -22.990 eV
oxide plateau: -11.610 eV
potential step: 11.380 eV
potential step: 0.4182 hartree
step from filtered charge dipole: 11.380 eV
1D band-edge offset, line-up rule: 23.614 eV
1D band-edge offset, direct: 23.614 eV
chosen E_v minus mean, SiC: 15.7 eV
chosen E_v minus mean, oxide: 1.3 eV
rough gaps, SiC and oxide: 3.3 and 9.0 eV
valence offset: -3.02 eV
conduction offset: 2.68 eV
oxide field: 3.0 MV/cm (rough breakdown 10)
SiC field: 1.21 MV/cm
step error, zone means at +-3 nm: -1.26 eV
step change, plane moved 0.1 nm: -0.018 eV
SiC doping: 1e+16 cm-3
curvature shift by boxes: 2.2e-07 eV
doping band bending over 3 nm: 8.4e-05 eV
wrong boxes: 0.510 and 0.184 nm
SiC ripple, wrong boxes: 0.147 eV
oxide ripple, wrong boxes: 0.006 eV
oxide plane displacement, rms: 0.005 nm
disorder, local plateau rms: 0.098 eV
disorder, 2 nm mean rms: 0.017 eV
image-force lowering: 0.33 eV at 0.54 nm
tunnelling distance at this field: 8.9 nm
WKB tunnelling exponent: 64.7
SiC gap shrinkage, 300 to 450 K: 0.045 eV
checks complete
```
